# Why equal masses do not maximise the peak nuclear stopping

## Question

I am studying the slowing down of silicon ions implanted into InP, and I am stuck on the role of the ion mass. In a head-on elastic collision, the fraction of the projectile's energy that passes to a target atom at rest is

$$\gamma=\frac{4M_1M_2}{(M_1+M_2)^2},$$

with $M_1$ the projectile mass and $M_2$ the target mass. This is largest, and equal to 1, when the masses are equal. Silicon (28 u) and phosphorus (31 u) are nearly matched.

Suppose I could change the ion's mass while keeping its nuclear charge. I would expect the maximum of the nuclear stopping curve on phosphorus to be highest near $M_1=31$ u, and lower for a much heavier ion. Is that right? If not, where does the argument break?

## Answer

The statement about $\gamma$ is right, but the conclusion does not follow. $\gamma$ compares collisions at one given laboratory energy, whereas the maximum of the stopping curve moves to another energy when the mass changes. To see which effect wins, one has to work out the whole curve.

I assume classical, elastic, non-relativistic collisions with one target atom at a time, each initially at rest. The interaction is a screened Coulomb repulsion,

$$V(r)=\frac{k}{r}\,\Phi\!\left(\frac ra\right),\qquad k=\frac{Z_1Z_2e^2}{4\pi\varepsilon_0},$$

where $\Phi(0)=1$ and $\Phi$ decays exponentially at large distance. The screening function $\Phi$ and the length $a$ depend on the atomic numbers but not on the masses.

### Energy transfer in one collision

Let the projectile have speed $v$ and energy $E=\tfrac12M_1v^2$. The centre of mass moves at $\mathbf V$, with $V=M_1v/(M_1+M_2)$. Seen from it, the target arrives with velocity $-\mathbf V$. An elastic collision keeps its speed and turns its velocity through an angle $\theta$, giving $\mathbf u$ with $|\mathbf u|=V$ and $\mathbf u\cdot\mathbf V=-V^2\cos\theta$. Back in the laboratory, the target's velocity is $\mathbf V+\mathbf u$, so

$$|\mathbf V+\mathbf u|^2=2V^2(1-\cos\theta)=4V^2\sin^2\frac\theta2 .$$

The transferred energy is therefore

$$T=\frac{M_2}{2}\,\frac{4M_1^2v^2}{(M_1+M_2)^2}\sin^2\frac\theta2=\gamma E\sin^2\frac\theta2,$$

where $v^2=2E/M_1$ was used. A head-on collision has $\theta=\pi$ and transfers $\gamma E$. Since $\gamma=1-(M_1-M_2)^2/(M_1+M_2)^2$, equal masses maximise it at fixed $E$.

### What fixes the deflection

The relative motion has reduced mass $\mu=M_1M_2/(M_1+M_2)$ and energy

$$E_c=\tfrac12\mu v^2=\frac{M_2}{M_1+M_2}E .$$

For impact parameter $b$, the angular momentum is $\mu vb$, so the centrifugal energy is $(\mu vb)^2/(2\mu r^2)=E_cb^2/r^2$. Energy conservation then gives the radial speed, and angular momentum gives the angular speed of the line joining the atoms:

$$|\dot r|=v\sqrt{1-\frac{V(r)}{E_c}-\frac{b^2}{r^2}},\qquad |\dot\varphi|=\frac{vb}{r^2}.$$

Dividing the second by the first gives the angle swept per unit of $r$. The inward and outward halves of the path contribute equally, and an undeflected path sweeps $\pi$. With $r_0$ the distance of closest approach,

$$\theta=\pi-2b\int_{r_0}^{\infty}\frac{dr}{r^2\sqrt{1-V(r)/E_c-b^2/r^2}} .$$

Now measure lengths in units of $a$, with $r=a\rho$ and $b=ax$. The potential term becomes

$$\frac{V}{E_c}=\frac{k\,\Phi(\rho)}{a\rho E_c}=\frac{\Phi(\rho)}{\varepsilon\rho},\qquad \varepsilon=\frac{aE_c}{k}=\frac{aE}{k}\,\frac{M_2}{M_1+M_2}.$$

So $\theta$ is a function of $x$ and the reduced energy $\varepsilon$ alone. The masses enter the deflection only through $\varepsilon$.

### The stopping cross-section

The nuclear stopping cross-section is the energy transfer integrated over impact parameter:

$$S(E)=\int_0^\infty T\,2\pi b\,db=2\pi a^2\gamma E\int_0^\infty\sin^2\frac{\theta(\varepsilon,x)}2\,x\,dx .$$

Define the reduced stopping

$$s(\varepsilon)=2\varepsilon\int_0^\infty\sin^2\frac{\theta(\varepsilon,x)}2\,x\,dx,$$

so that $S=\pi a^2\gamma E\,s(\varepsilon)/\varepsilon$. Solving the definition of $\varepsilon$ for $E$ gives $E=\varepsilon k(M_1+M_2)/(aM_2)$, and hence

$$\gamma E=\frac{4M_1M_2}{(M_1+M_2)^2}\,\frac{\varepsilon k(M_1+M_2)}{aM_2}=\frac{4\varepsilon k}{a}\,\frac{M_1}{M_1+M_2}.$$

One factor $M_1+M_2$ and the factor $M_2$ have cancelled. The symmetry of $\gamma$ under exchange of the masses is lost here, because $E$ belongs to the projectile alone. The result is

$$S(E)=4\pi ak\,\frac{M_1}{M_1+M_2}\,s(\varepsilon).$$

### The peak

The function $s$ vanishes at both ends. At high $\varepsilon$, most of the transfer comes from distances where screening is weak, and the Coulomb relation $\tan(\theta/2)=1/(2\varepsilon x)$ holds up to some cut-off $X$ of order one. Then $\sin^2(\theta/2)=1/(1+4\varepsilon^2x^2)$ and

$$s\approx2\varepsilon\int_0^X\frac{x\,dx}{1+4\varepsilon^2x^2}=\frac{\ln(1+4\varepsilon^2X^2)}{4\varepsilon}\approx\frac{\ln(2\varepsilon X)}{2\varepsilon}\to0 .$$

At low $\varepsilon$, strong deflections reach out to roughly the distance $\rho_\varepsilon$ where the potential equals the collision energy, $\Phi(\rho_\varepsilon)/\rho_\varepsilon=\varepsilon$. With an exponential tail, $\rho_\varepsilon$ grows only like $\ln(1/\varepsilon)$, and deflections beyond it die away quickly. Since $\sin^2(\theta/2)\le1$, $s$ is of order $\varepsilon\rho_\varepsilon^2$ at most, which also tends to zero.

In between, $s$ is positive, so it has a maximum $s_{\max}$ at some $\varepsilon_p$. Both numbers depend on $\Phi$ and on no mass. For given masses $\varepsilon$ is proportional to $E$, so scanning $E$ scans $\varepsilon$, and

$$S_{\text{peak}}=4\pi ak\,s_{\max}\,\frac{M_1}{M_1+M_2},\qquad E_p=\varepsilon_p\,\frac ka\,\frac{M_1+M_2}{M_2}.$$

At fixed $Z_1$, $Z_2$ and $M_2$, the derivative of the mass factor is $M_2/(M_1+M_2)^2>0$. The peak rises monotonically with projectile mass. It is proportional to $M_1$ for a light projectile and saturates for a heavy one. Equal masses give half the saturation value, and nothing special happens there.

The physical reason is that every peak occurs at the same centre-of-mass energy, $E_c=\varepsilon_pk/a$. A heavier projectile needs more laboratory energy to supply it, because more of its energy is tied up in the motion of the centre of mass. Up to equal masses, the head-on fraction $\gamma$ rises as well. Beyond them it falls, but the required energy grows faster than the fraction falls. For any masses, the product at the peak is

$$\gamma E_p=4\,\frac{\varepsilon_pk}{a}\,\frac{M_1}{M_1+M_2}.$$

The heavy limit can be understood directly. A very heavy projectile acts as a moving wall, from which the target rebounds at $2v$ with energy $\tfrac12M_2(2v)^2=4\times\tfrac12M_2v^2$. Since $\mu\to M_2$, this is $4E_c$, as the formula says.

### Numbers for your thought experiment

I use the universal Ziegler–Biersack–Littmark potential, for which

$$\begin{aligned}\Phi(\rho)={}&0.18175e^{-3.1998\rho}+0.50986e^{-0.94229\rho}\\&+0.28022e^{-0.4029\rho}+0.02817e^{-0.20162\rho},\end{aligned}$$

$$a=\left(\frac{9\pi^2}{128}\right)^{1/3}\frac{a_0}{Z_1^{0.23}+Z_2^{0.23}},$$

with $a_0$ the Bohr radius. Numerical quadrature of the two integrals above gives a single maximum, $s_{\max}=0.3506$ at $\varepsilon_p=0.312$. For silicon on phosphorus ($Z_1=14$, $Z_2=15$), $k=302.4$ eV nm and $a=0.01267$ nm. The saturation value is

$$4\pi(0.01267)(302.4)(0.3506)\approx16.9\ \text{eV nm}^2 .$$

With $M_2=30.974$ u, a projectile of 120 u has the mass factor $120/150.974=0.795$, and its peak is $0.795\times16.9=13.4$ eV nm². The table compares three masses at the charge of silicon; 10 u and 120 u are imaginary ions that isolate the effect of mass.

| $M_1$ (u) | $\gamma$ | $E_p$ (keV) | $\gamma E_p$ (keV) | $S_{\text{peak}}$ (eV nm²) |
|---|---|---|---|---|
| 10 | 0.738 | 9.9 | 7.3 | 4.12 |
| 30.974 | 1.000 | 14.9 | 14.9 | 8.44 |
| 120 | 0.652 | 36.3 | 23.7 | 13.4 |

From equal masses to 120 u, the head-on fraction falls by 35 %, but the peak rises by 59 %.

### When your expectation does hold

Your argument fixes the energy, so it is worth asking what happens to $S$ itself at fixed $E$. Let $p=d\ln s/d\ln\varepsilon$. At fixed $E$ and $M_2$, $\varepsilon\propto1/(M_1+M_2)$, so $d\ln\varepsilon/d\ln M_1=-M_1/(M_1+M_2)$. Differentiating the logarithm of $S$ gives

$$\frac{\partial\ln S}{\partial\ln M_1}=1-\frac{M_1}{M_1+M_2}-\frac{pM_1}{M_1+M_2}=\frac{M_2-pM_1}{M_1+M_2}.$$

Above the peak $p<0$, and the stopping at fixed energy rises with mass. Below it $p>0$, and the stopping can turn over where $M_1=M_2/p$, with $p$ taken at that point. On phosphorus at 100 eV, numerical maximisation puts the optimum at 59.5 u, where $p=0.521$; indeed $30.974/0.521=59.5$. At 100 u, $p=0.540$ and the logarithmic slope is $-0.18$, so a heavier ion is then stopped less. These values illustrate the formula; at so low an energy in a solid, treating one collision at a time is itself doubtful.

The optimum falls at equal masses if $p=1$, which is the case for hard spheres. Let contact occur at centre distance $R$. The line of centres makes an angle $\alpha$ with the incoming direction, where $\sin\alpha=b/R$, and specular reflection gives $\theta=\pi-2\alpha$. Hence $\sin^2(\theta/2)=\cos^2\alpha=1-b^2/R^2$ and

$$S=\gamma E\int_0^R\left(1-\frac{b^2}{R^2}\right)2\pi b\,db=\frac{\pi R^2}{2}\,\gamma E .$$

Here the deflection at given $b$ does not depend on energy, and $\gamma$ alone carries the mass dependence at fixed $E$. But this stopping grows in proportion to $E$ without limit, so it has no peak. In the real repulsion, fast collisions probe the Coulomb-like core, where the deflection falls quickly enough with energy to outweigh the growth of $\gamma E$. This creates the peak. Because the deflection depends on energy only through $E_c$, the peak is tied to $E_c$.

### The compound target

InP contains two kinds of target atom. Adding their cross-sections, the nuclear energy loss per unit path is $n(S_{\text P}+S_{\text{In}})$. A rough lattice constant of 0.587 nm, with four atoms of each species per cubic cell, gives $n=4/0.587^3=19.78$ nm⁻³.

The two contributions have different target masses, and they peak at different energies, so the peak of the sum does not follow a single factor $M_1/(M_1+M_2)$. That peak still rises with projectile mass. At the maximum of the sum, $\partial S/\partial\ln E=\sum_iS_ip_i=0$. A small shift of the peak energy therefore changes nothing to first order, and the peak's mass derivative equals the derivative at fixed energy:

$$\frac{dS_{\text{peak}}}{d\ln M_1}=\sum_i\frac{S_iM_i}{M_1+M_i}-M_1\sum_i\frac{S_ip_i}{M_1+M_i}.$$

The first sum is positive. For the second, write $q=S_{\text{In}}p_{\text{In}}=-S_{\text P}p_{\text P}$. The second term, with its sign, becomes

$$M_1q\left(\frac1{M_1+M_{\text P}}-\frac1{M_1+M_{\text{In}}}\right).$$

The bracket is positive because phosphorus is lighter. Also $q>0$ if the common peak lies above the phosphorus peak and below the indium peak. It does: for indium, $k=987.8$ eV nm, $a=0.01094$ nm and $M_2=114.818$ u. In $E_p=\varepsilon_p(k/a)(1+M_1/M_2)$, both the constant term and the coefficient of $M_1$ are larger for indium than for phosphorus, so its peak lies higher for every $M_1$.

For masses of 28, 29 and 30 u, close to those of the silicon isotopes, numerical maximisation gives the table below. The exact isotope masses lower each loss by about 0.2 eV/nm, to 337, 345 and 353 eV/nm.

| $M_1$ (u) | Peak loss in InP (eV/nm) | at $E$ (keV) |
|---|---|---|
| 28 | 337 | 22.8 |
| 29 | 346 | 23.1 |
| 30 | 354 | 23.4 |

From 28 to 30 u, the peak rises by 3.6 % on phosphorus, 5.7 % on indium and 4.8 % in InP. Over the same step, $\gamma$ on phosphorus changes only from 0.9975 to 0.9997.

### How this compares with a real implant

Silicon is implanted into InP as a donor, at energies that may be roughly 100 keV. Such an ion starts above the nuclear peak and crosses it while slowing down. The largest omission for the total energy loss is the drag of the electrons. The Lindhard–Scharff estimate, per target atom, is

$$S_e=8\pi\frac{e^2}{4\pi\varepsilon_0}a_0\,\frac{Z_1^{7/6}Z_2}{(Z_1^{2/3}+Z_2^{2/3})^{3/2}}\,\frac v{v_0},$$

with $v_0$ the Bohr velocity. Summed over both species for 28 u, it gives 141 eV/nm at the nuclear peak, which is 42 % of the nuclear loss. At 100 keV it gives 296 eV/nm, against 281 eV/nm for the nuclear part. These are rough figures; Firsov's estimate of the electronic loss is about a fifth to a quarter larger. With the Lindhard–Scharff term added, the total loss rises steadily with energy from 3 to 500 keV, so the peak belongs to the nuclear part alone. At fixed energy, $S_e\propto v\propto M_1^{-1/2}$ falls with mass, so the mass law must not be applied to the total stopping.

Two other approximations, the choice of potential and the neglect of thermal motion, matter less for the height of the nuclear peak for an ion in a random direction. Replacing the potential by the Molière form with Firsov's screening length moves the 28 u peak by +3.7 % on phosphorus and −4.6 % on indium; within either potential, the mass ratios for each species are the same. These percentages refer to the height. The position is more sensitive: the InP peak moves from 22.8 to about 15 keV. With the Molière form and Lindhard's screening length, proportional to $(Z_1^{2/3}+Z_2^{2/3})^{-1/2}$, the height rises by 16 % on phosphorus, 6 % on indium and 11 % in InP. The absolute heights and energies above therefore belong to the universal potential, while the factor $M_1/(M_1+M_2)$ does not depend on this choice. The mean thermal energy of a target atom at 300 K, $\tfrac32k_{\text B}T=0.039$ eV, is negligible beside 22.8 keV.

A crystal can break the assumption of random impact parameters. Lindhard's low-energy estimate of the critical angle for channelling along a row of atoms with spacing $d$ is

$$\psi_c=\sqrt{\frac{\sqrt3\,a}{\sqrt2\,d}\sqrt{\frac{2k}{Ed}}}.$$

For a ⟨100⟩ indium row, with $d=0.587$ nm and $E=22.8$ keV, this is 5.4°. The phosphorus rows, which bound the same ⟨100⟩ channels, steer less strongly, and the same formula gives 4.3° for them. Ions steered within angles of this order avoid close collisions, and the cross-sections above do not describe them.

Finally, comparing different elements does not isolate the mass. Going from silicon to a heavier element also changes $Z_1$, and with it $k$ and $a$. The factor $M_1/(M_1+M_2)$ describes the effect of mass at fixed charge.

Numbers in the example were calculated in double precision.
